Silica loss as Si(OH)₄ through a laminar boundary layer

A silica-forming alloy has been tested in steam at one total pressure, and its loss rate is needed at another. The calculation must first decide what stays fixed: the partial pressure of steam or its mole fraction. Gas speed and temperature are taken as unchanged. If the total pressure is then doubled at fixed steam partial pressure, laminar loss falls to about 0.71 of its value, apart from an effect of the changed gas composition, which is small when steam is a minor component of an air-like gas (pure steam diluted with air gives about 0.68 to 0.69). At fixed steam fraction it rises by a factor 2.83. The exponent −1/2 for total pressure belongs to the first choice.

**The model and its wall concentration**

A flat silica surface of length L lies along a uniform gas stream of speed v, total pressure P and temperature T. The steam partial pressure is p_s. Silica leaves by

SiO₂(s) + 2 H₂O(g) = Si(OH)₄(g).

The flow is steady, laminar and slow compared with sound. The gas is ideal and isothermal, and arrives without Si(OH)₄. The vapour is dilute, and the surface reaction is fast enough to keep the gas at the wall in equilibrium with pure silica. SI units are used in the derivations.

The chemical potential of each gas is μᵢ = μᵢ° + RT ln(pᵢ/P°), with P° = 1 bar. At the minimum of the Gibbs energy, the potentials of the two sides of the reaction are equal. With p₄ for the pressure of Si(OH)₄,

μ°(SiO₂) + 2μ°(H₂O) + 2RT ln(p_s/P°) = μ°(Si(OH)₄) + RT ln(p₄/P°).

Collecting the standard potentials into ΔG° = ΔH − TΔS and exponentiating gives

p₄/P° = K (p_s/P°)², K = exp(−ΔH/RT + ΔS/R),

and hence the wall concentration

c₀ = p₄/RT = K p_s²/(P° RT).  (1)

The square comes from the two steam molecules consumed per molecule of vapour.

**How diffusion and viscosity depend on pressure**

Treat an Si(OH)₄ molecule, of mass m_t, as a hard sphere among gas molecules of mass m and number density n. Let d be the centre-to-centre distance at collision and μ = m m_t/(m + m_t) the reduced mass. The tracers are assumed to have a Maxwellian velocity distribution shifted by a small drift u.

Hard-sphere scattering is isotropic in the centre-of-mass frame, so a collision at relative velocity **g** removes momentum μ**g** from the tracer on average. Collisions occur at the rate nπd²g. To first order in u, the distribution of **g** is the resting Maxwellian times 1 + μ**g**·**u**/kT. The first term gives no mean force. Averaging the second over directions supplies a factor 1/3:

drag/u = nπd² μ² ⟨g³⟩/(3kT).

With a = μ/kT, the Maxwellian average is

⟨g³⟩ = 4π(a/2π)^(3/2) ∫₀^∞ g⁵ exp(−ag²/2) dg
= 4π(a/2π)^(3/2) (8/a³)
= [16/√(2π)] (kT/μ)^(3/2).

The drag coefficient is therefore

ζ = (8/3) n d² √(2πμkT).

In a mixture the collision rates add, so ζ is the sum of such terms weighted by mole fraction. In a concentration gradient, the force from the tracer pressure balances the drag: −kT ∇n_t = n_t ζ u. The flux n_t u is thus −(kT/ζ)∇n_t, and

D = kT/ζ.

Since n = P/kT, D is inversely proportional to P at fixed T and composition. Writing D° for its value at 1 bar,

D = D°P°/P.  (2)

The shifted Maxwellian is an approximation. Following 15,000 tracers through random hard-sphere collisions gave 0.993 times the formula in dry gas and 0.988 times in a gas containing half steam. The sampling noise is near 1 %, so these differences do not measure the error of the approximation.

Viscosity needs a similar statement. The Boltzmann equation has the form

∂F/∂t + **c**·∇F = Q(F,F),

where F is the velocity distribution and Q, which describes binary collisions, is quadratic in F. If F(**r**,**c**,t) is a solution, so is λF(λ**r**,**c**,λt): both sides acquire a factor λ². Density has risen by λ, while lengths and times have shrunk by λ. A diffusivity has dimensions length²/time and so falls by λ. This applies to the kinematic viscosity ν = η/ρ as well. The viscosity η = ρν and the Schmidt number Sc = ν/D are consequently independent of pressure in this regime.

**The equations of the layer**

Let x run along the plate from its leading edge and y away from it, with velocity components u and w. From here on u is the gas velocity along x. In a thin layer, second derivatives along x are smaller than those along y by about (thickness/x)², and are dropped. The outer speed is uniform, so there is no pressure gradient along the plate. With constant properties,

∂u/∂x + ∂w/∂y = 0,  (3)
u ∂u/∂x + w ∂u/∂y = ν ∂²u/∂y²,  (4)
u ∂c/∂x + w ∂c/∂y = D ∂²c/∂y².  (5)

At the wall u = w = 0 and c = c₀. Far from it, and at the leading edge, u = v and c = 0. Setting w = 0 at the wall neglects the small outflow caused by the reaction.

**First derivation: similarity profiles**

Equations (3) to (5) contain no length other than x and √(νx/v). Try profiles that keep their shape in the variable

s = y√(v/νx),

with stream function ψ = √(νvx) f(s). Then (3) holds identically for u = ∂ψ/∂y and w = −∂ψ/∂x. Because ∂s/∂x = −s/(2x),

u = v f′, w = ½√(νv/x) (s f′ − f).

The three terms of (4) become

u ∂u/∂x = −(v²/2x) s f′f″,
w ∂u/∂y = (v²/2x)(s f′ − f) f″,
ν ∂²u/∂y² = (v²/x) f‴.

The terms containing s cancel, leaving

f‴ + ½ f f″ = 0, f(0) = f′(0) = 0, f′(∞) = 1.  (6)

With c = c₀φ(s), the same substitutions turn the left side of (5) into −(v c₀/2x) fφ′ and the right side into (D v c₀/νx) φ″. Thus

φ″ + ½ Sc f φ′ = 0, φ(0) = 1, φ(∞) = 0.  (7)

Equation (6) can be solved with one outward integration. Find F(z) obeying the same differential equation, with F(0) = F′(0) = 0 and F″(0) = 1, and let B = F′(∞). The function f(s) = λF(λs) also obeys the equation, since both terms acquire λ⁴. Its outer slope is λ²B, so λ = B^(−1/2) meets the last condition. The wall slope is then f″(0) = λ³ = 0.33206.

Equation (6) says f‴/f″ = −f/2, and (7) says φ″/φ′ = −Sc f/2. Therefore φ″/φ′ = Sc f‴/f″, which integrates to

φ′ = −g [f″/f″(0)]^Sc.

Here g = −φ′(0). Since φ falls by one across the layer,

g(Sc) = 1 / ∫₀^∞ [f″(s)/f″(0)]^Sc ds.  (8)

For Sc = 1 the integral is 1/f″(0), because f′ rises from zero to one. Then g = f″(0) = 0.33206: momentum and vapour have matching profiles.

The opposite limit, large Sc, has a concentration layer much thinner than the velocity layer. There f ≈ f″(0)s²/2, and integrating (7) once gives φ′ = −g exp[−f″(0) Sc s³/12]. The unit drop of φ now requires

g ≈ [f″(0) Sc/12]^(1/3)/Γ(4/3) = 0.339 Sc^(1/3).

The coefficient is close to the value 0.332 at Sc = 1. At five values of Sc from 0.6 to 10, the rule 0.332 Sc^(1/3) differed from (8) by at most 1.8 % of (8). The exponents in v, p_s and P do not use this rule, because g depends on Sc alone and Sc does not change with those variables at fixed transport composition.

The local outward flux is

j(x) = −D(∂c/∂y) at y = 0 = g D c₀ √(v/νx).

It is largest near the leading edge, where the layer is thinnest. Since (1/L)∫₀^L x^(−1/2) dx = 2/√L, its average is

J = 2g D c₀ √(v/νL) = 2g (D c₀/L) Re^(1/2), Re = vL/ν.  (9)

Now restore the pressures. For mean molar mass M, ρ = PM/RT and ν = ηRT/(PM). From (1) and (2),

D c₀ = (D°P°/P) K p_s²/(P°RT) = D°K p_s²/(P RT).

Substitution in (9) gives

J = 2g (D°K/RT) √[M/(ηRTL)] v^(1/2) p_s² P^(−1/2).  (10)

The factor 1/P from diffusion is partly offset by P^(1/2) from the thinner boundary layer. If p_s = XP with X fixed, the equilibrium factor supplies another P², and J varies as v^(1/2)X²P^(3/2). These pressure orders hold at fixed gas speed. If a rig instead keeps its mass flow fixed, v falls as 1/P at fixed composition. The orders in P then become −1 at fixed p_s, apart from the effect of changed composition, and 1 at fixed X.

**Second derivation: balances across the layer**

The same law follows from conservation over the whole thickness, without solving (6) or (7). Use (3) to write the left side of (4) as ∂(u²)/∂x + ∂(uw)/∂y, and integrate from the wall to a height h outside the layer:

d/dx ∫₀^h u² dy + v w(h) = −ν(∂u/∂y)₀.

Continuity gives w(h) = −d/dx ∫₀^h u dy. Hence

d/dx ∫₀^h u(v − u) dy = ν(∂u/∂y)₀.  (11)

The corresponding integral of (5) has no term at h, since c vanishes there:

d/dx ∫₀^h u c dy = −D(∂c/∂y)₀.  (12)

Equation (12) says that the vapour carried downstream grows by what leaves the wall.

Choose a cubic velocity profile of thickness δ,

u/v = (3/2)z − ½z³, z = y/δ.

It vanishes at the wall, joins the stream with zero slope, and has zero second derivative at the wall, as (4) requires where u = w = 0. The integrals of u/v and (u/v)² over z from 0 to 1 are 5/8 and 17/35, whose difference is 39/280. Equation (11) becomes

(39/280) v² dδ/dx = (3/2) νv/δ,

or δ dδ/dx = (140/13) ν/v. Starting from δ = 0 at x = 0,

δ² = (280/13) νx/v, δ = 4.64√(νx/v).  (13)

For the vapour take thickness δ_c = rδ and

c/c₀ = 1 − (3/2)t + ½t³, t = y/δ_c.

Suppose r ≤ 1, so the vapour lies inside the velocity layer. With u/v = (3/2)rt − ½r³t³, two integrals are needed:

∫₀¹ t[1 − (3/2)t + ½t³] dt = 1/2 − 1/2 + 1/10 = 1/10,
∫₀¹ t³[1 − (3/2)t + ½t³] dt = 1/4 − 3/10 + 1/14 = 3/140.

The carried vapour is therefore

∫ u c dy = v c₀ rδ [(3/20)r − (3/280)r³] = (3/20) v c₀ δ r²(1 − r²/14).

A constant r is consistent with both layers starting at the leading edge. Equation (12) then reads

(3/20) v c₀ r²(1 − r²/14) dδ/dx = (3/2) D c₀/(rδ).

Multiplying by rδ and inserting δ dδ/dx = (140/13)ν/v gives

r³(1 − r²/14) = 13/(14 Sc).  (14)

At Sc = 1 this gives r = 1, and for larger Sc it gives r < 1, as supposed. The wall flux is

j = (3/2) D c₀/(rδ) = (0.323/r) D c₀ √(v/νx).

This is the earlier local flux with g replaced by 0.323/r. Since r depends on Sc alone, averaging and restoring the pressures as before again gives (10), with the same three exponents and an approximate coefficient. For Sc = 1.350, (14) gives r = 0.900 and a coefficient of 0.359. The similarity value is 0.369, so the cubic profiles give a flux 2.7 % below it.

**What each derivation assumes**

Both rest on the thin-layer equations, a uniform stream, constant properties, a clean incoming gas and wall equilibrium. The similarity derivation adds no assumed profile: the profile follows from the equations, and so does the coefficient. Equations (6) and (7), in the form given, do need a uniform outer speed and wall concentration. A wall concentration varying arbitrarily with x would bring in another length.

The balance derivation assumes the profile shapes. Its exponents are insensitive to that choice: for any fixed shapes, (11) equates a multiple of v² dδ/dx to a multiple of νv/δ, which gives δ ∝ √(νx/v). The shapes affect the numerical coefficient.

A third calculation marched (3) to (5) down the plate on a grid, using neither similarity nor an assumed profile. For the example below it gave a mean flux of 1.680×10⁻⁶ mol/m²s, against 1.671×10⁻⁶ from (10), a difference of 0.6 % of the latter. Doubling the speed gave an order of 0.5001. Doubling total pressure at fixed steam pressure and transport composition gave −0.4999.

**A silica scale in combustion gas**

Consider a silica scale on a silicide-coated alloy at 1500 K, in gas at 10 bar containing 1 bar of steam. The speed is 20 m/s and the length 5 cm. Rough typical material values are ΔH = 55 kJ/mol, ΔS = −67 J/mol K, d = 0.36 nm, η = 5.5×10⁻⁵ Pa s and a silica density of 2.20 g/cm³. The dry gas is represented by one component of molar mass 29 g/mol.

The equilibrium exponent is −4.41 − 8.06 = −12.47, so K = 3.85×10⁻⁶. At 1 bar of steam, p₄ = 0.385 Pa and

c₀ = 0.385/(8.314 × 1500) = 3.09×10⁻⁵ mol/m³.

The mean molar mass is 27.9 g/mol and the density 2.24 kg/m³. These give ν = 2.46×10⁻⁵ m²/s. The diffusivity is 1.82×10⁻⁵ m²/s, hence Sc = 1.35 and g = 0.369. The Reynolds number is

Re = 20 × 0.05/(2.46×10⁻⁵) = 4.07×10⁴,

whose square root is 202. Equation (9) gives

J = 2 × 0.369 × (1.82×10⁻⁵) × (3.09×10⁻⁵) × 202/0.05
= 1.67×10⁻⁶ mol/m²s.

The product was taken before the factors were rounded. Multiplying by 60.1 g/mol and 3600 s/h gives 0.36 g/m²h, or 0.036 mg/cm²h. Division by the silica density gives a recession of 0.16 µm/h. This is a thickness of silica removed; the scale may regrow meanwhile by consuming silicon from below.

The pressures and steam content are of the order met in gas turbines, but 20 m/s is slow for a turbine passage, where speeds of hundreds of metres per second are usual. Real parts also have curved surfaces, disturbed flow and temperature gradients. A wall 25 K hotter would raise the equilibrium vapour pressure by 7.5 %, before any change in transport properties. Taking Re = 5×10⁵ as a rough mark for transition on a smooth plate puts it near 250 m/s here; disturbances can bring it earlier. Once the layer is turbulent, (10) no longer applies.

**Where the exponents shift**

*Steam changes the gas.* Changing p_s/P alters M and D. Let this multiply (10) by a function H(p_s/P). Any logarithmic slope of H adds to the steam order and subtracts from the total-pressure order. With η and d held fixed, the local orders at the 10 % steam of this example are 2.006 and −0.506, so the shift is small here. It grows with steam fraction, to 2.042 and −0.542 at 90 % steam, and it depends on the diluent.

*Another vapour carries silicon.* SiO₂ + H₂O = SiO(OH)₂ gives a vapour pressure proportional to p_s. If both vapours have the same diffusivity and the second carries a fraction q of the silicon, the steam order is 2(1 − q) + q = 2 − q. Very rough data, 300 kJ/mol and 60 J/mol K, give q of about 1 % and an order of 1.99. An enthalpy 30 kJ/mol lower gives 12 % and 1.88. Of the effects on the steam order at the 10 % steam of this example, this is the largest, and it is poorly known.

*The surface reaction is slow.* Let α be the fraction of Si(OH)₄ molecules striking the wall that react back to silica, and v̄ their mean thermal speed. The net release is α(v̄/4)(c₀ − c₁), where c₁ is the actual wall concentration. The layer removes k c₁, with k = J/c₀ = 5.4 cm/s from (9). Using this average k for the whole plate and equating the fluxes gives

J_actual = k c₀/[1 + 4k/(αv̄)].

A 10 % reduction requires 4k/(αv̄) = 1/9, or α ≈ 3.4×10⁻³ (about 3.5×10⁻³ if the variation of the transfer along the plate is kept). For much smaller α, the flux tends to αv̄c₀/4. If α is constant, dependence on speed and on total pressure at fixed p_s then disappears, while the square of the steam pressure remains. A measured loss that does not respond to gas speed is therefore a reason to doubt (10).

Four other omissions can be sized for this example. The vapour's wall mole fraction is 4×10⁻⁷, so its outflow hardly disturbs the layer. The Mach number is 0.026, and the molecular covolume is 0.5 % of the gas volume. The thin-layer approximation is doubtful where vx/ν < 100. Since the integrated flux grows as √x, that region supplies √(100/Re) = 5 % of the calculated loss; this is its share of the flux, not an estimate of the error. In a furnace test at this temperature and 1 bar, with gas at 4 to 10 cm/s over a 2.5 cm coupon, Re is below 10; the whole coupon then lies in that region, and neither the coefficient nor the orders 1/2 and −1/2 of (10) are assured. The numerical output lists these values with their units.

Computed values

```
Temperature: 1500 K; plate length: 5.0 cm
Total pressure: 10.0 bar; steam: 1.0 bar
Gas speed: 20.0 m/s; viscosity (rough): 5.50e-05 Pa s
Reaction enthalpy (rough): 55 kJ/mol
Reaction entropy (rough): -67 J/mol/K
Collision diameter (rough): 0.36 nm
Molar masses dry gas, steam: 29.0, 18.0 g/mol
Molar masses Si(OH)4, SiO2: 96.1, 60.1 g/mol
Silica density (rough): 2.20 g/cm3
Equilibrium constant K: 3.847e-06
Si(OH)4 wall pressure, formula: 0.3847 Pa
Si(OH)4 wall pressure, Gibbs minimum: 0.3847 Pa
Steam order from Gibbs minimum: 1.99998
Wall concentration: 3.085e-05 mol/m3
Mean molar mass: 27.90 g/mol; gas density: 2.237 kg/m3
Diffusivity at 1 bar: 1.821 cm2/s
Diffusivity at total pressure: 0.1821 cm2/s
Simulated/formula D, dry gas: 0.993
Simulated/formula D, half steam: 0.988
Kinematic viscosity: 0.2459 cm2/s
Reynolds number: 4.067e+04; Schmidt number: 1.350
Blasius wall slope f''(0): 0.33206
Concentration wall slope g(Sc): 0.36878
Cube-root rule, largest error Sc 0.6-10: 1.75 %
Mass-transfer coefficient: 5.416 cm/s
Mean flux, formula: 1.6706e-06 mol/m2/s
Mean flux, marched equations: 1.6798e-06 mol/m2/s
Marched order in speed: 0.5001
Marched order in total pressure: -0.4999
Silica mass loss: 0.0361 mg/cm2/h
Silica recession: 0.1643 um/h
Flux ratios below hold gas transport composition fixed:
  speed doubled: 1.4142
  steam pressure doubled: 4.0000
  total doubled, steam pressure fixed: 0.7071
  total doubled, steam fraction fixed: 2.8284
Steam order with variable D and density: 2.0056
Total-pressure order with variable D and density: -0.5056
SiO(OH)2 enthalpy (very rough): 300 kJ/mol
SiO(OH)2 entropy (very rough): 60 J/mol/K
SiO(OH)2 share of Si vapour: 1.25 %; steam order: 1.988
Same, enthalpy 30 kJ/mol lower: 12.3 %; order: 1.877
Sticking coefficient that cuts loss by 10 %: 3.39e-03
Si(OH)4 wall mole fraction (blowing): 3.85e-07
Flux share from leading edge, Re_x < 100: 4.96 %
Loss-pressure factor for wall 25 K hotter: 1.075
Mach number (heat-capacity ratio 1.3): 0.0262
Gas non-ideality, covolume fraction: 0.472 %
Speed at Re = 5e5 (rough transition): 246 m/s
```
